# Charge-Conserving Implicit Integration of Multiple Trapping in an Exponential Tail: verification in Python

```python
"""Multiple trapping in a truncated exponential tail, solved by backward Euler.

Result under test: the coupled implicit step conserves total carrier density,
keeps every population admissible, and converges to the Fermi stationary state,
which tends to the Boltzmann occupations when the total density becomes small.

state[0]  : density of free carriers in the band (cm^-3)
state[1:] : densities trapped in the levels (cm^-3)
cap, emit : capacity (cm^-3) and emission rate (1/s) of each level
depth     : level depth from the mobility edge (eV)
CAPTURE   : capture coefficient (cm^3/s), the same for all levels
Material parameters are rough values for holes in a-Si:H.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

TEMP = 300.0
KT = const.k * TEMP / const.e
KT0 = 0.045
BAND_DOS = 1.0e20
EDGE_DOS = 4.0e21
TAIL_TOTAL = EDGE_DOS * KT0
ATTEMPT = 1.0e12
CAPTURE = ATTEMPT / BAND_DOS
WIDTH = 0.01
CUT = 0.40
FIRST_EXP = -14


def make_levels(cut):
    edges = np.linspace(0.0, cut, int(round(cut / WIDTH)) + 1)
    cumulative = TAIL_TOTAL * np.exp(-edges / KT0)
    middle = 0.5 * (edges[1:] + edges[:-1])
    return middle, cumulative[:-1] - cumulative[1:], ATTEMPT * np.exp(-middle / KT)


def rates(state, cap, emit):
    trap_rate = CAPTURE * state[0] * (cap - state[1:]) - emit * state[1:]
    return np.concatenate(([-trap_rate.sum()], trap_rate))


def jacobian(state, cap, emit):
    jac = np.zeros((len(state), len(state)))
    vacant = CAPTURE * (cap - state[1:])
    loss = CAPTURE * state[0] + emit
    jac[0, 0] = -vacant.sum()
    jac[0, 1:] = loss
    jac[1:, 0] = vacant
    jac[1:, 1:] = -np.diag(loss)
    return jac


def implicit_step(state, h, total, cap, emit):
    """Newton iteration from zero; it rises monotonically to the root."""
    old = state[1:]
    base = 1.0 + h * emit
    b = h * CAPTURE
    free = 0.0
    for _ in range(300):
        denom = base + b * free
        trapped = (old + b * free * cap) / denom
        excess = free + trapped.sum() - total
        slope = 1.0 + (b * (cap * base - old) / denom**2).sum()
        new = free - excess / slope
        if new <= free * (1.0 + 1e-15):
            return np.concatenate(([free], trapped))
        free = new
    raise RuntimeError("Newton iteration did not converge")


def march(total, cap, emit, last_exp, per_decade):
    """Start with all carriers in the band; geometric time grid."""
    count = (last_exp - FIRST_EXP) * per_decade + 1
    times = 10.0 ** (FIRST_EXP + np.arange(count) / per_decade)
    state = np.zeros(len(cap) + 1)
    state[0] = total
    history = []
    previous = 0.0
    for time in times:
        state = implicit_step(state, time - previous, total, cap, emit)
        previous = time
        history.append(state)
    return times, np.array(history)


def fermi_state(total, depth, cap):
    def trapped(free):
        return cap / (1.0 + BAND_DOS / free * np.exp(-depth / KT))

    def mismatch(log_free):
        free = np.exp(log_free)
        return (free + trapped(free).sum()) / total - 1.0

    free = np.exp(brentq(mismatch, np.log(total) - 40, np.log(total), xtol=1e-13))
    return np.concatenate(([free], trapped(free)))


def boltzmann_weights(depth, cap):
    return np.concatenate(([1.0], cap / BAND_DOS * np.exp(depth / KT)))


depth, cap, emit = make_levels(CUT)
weights = boltzmann_weights(depth, cap)
Z = weights.sum()
size = len(weights)

# Binned against continuous Boltzmann sum
alpha, beta = 1 / KT0, 1 / KT
integral = quad(lambda E: EDGE_DOS / BAND_DOS * np.exp((beta - alpha) * E),
                0, CUT, epsabs=0, epsrel=1e-11)[0]
bin_ratio = (Z - 1) / integral
bin_formula = ((beta - alpha) * np.sinh(alpha * WIDTH / 2)
               / (alpha * np.sinh((beta - alpha) * WIDTH / 2)))
assert abs(bin_ratio - bin_formula) < 1e-9

# Random starts and steps: residual, conservation, admissibility, contraction
rng = np.random.default_rng(7)
dense_total = 3.0e17


def random_state():
    trapped = rng.random(size - 1) * cap.min()
    return np.concatenate(([dense_total - trapped.sum()], trapped))


def contraction_floor(h):
    last = h * emit[-1]
    return last / (1 + last) / (1 + (h * CAPTURE * cap / (1 + h * emit)).sum())


worst_charge = 0.0
worst_ratio = 0.0
for _ in range(300):
    h = 10 ** rng.uniform(-14, -2)
    first, second = random_state(), random_state()
    new1 = implicit_step(first, h, dense_total, cap, emit)
    new2 = implicit_step(second, h, dense_total, cap, emit)
    gross = h * (CAPTURE * new1[0] * cap + emit * new1[1:]).sum()
    residual = new1 - first - h * rates(new1, cap, emit)
    assert np.max(np.abs(residual)) < 1e-12 * (dense_total + gross)
    assert new1.min() >= 0 and np.all(new1[1:] <= cap * (1 + 1e-13))
    worst_charge = max(worst_charge, abs(new1.sum() / dense_total - 1))
    ratio = np.abs(new1 - new2).sum() / np.abs(first - second).sum()
    assert ratio <= 1 - contraction_floor(h) + 1e-10
    worst_ratio = max(worst_ratio, ratio)
    difference = rates(first, cap, emit) - rates(second, cap, emit)
    by_midpoint = jacobian((first + second) / 2, cap, emit) @ (first - second)
    assert np.max(np.abs(difference - by_midpoint)) < 1e-10 * np.max(np.abs(difference))
assert worst_charge < 1e-13

# Lower bound on the band row of the inverse, checked at zero density
J0 = jacobian(np.zeros(size), cap, emit)
for h in (1e-12, 1e-8, 1e-5):
    band_row = np.linalg.inv(np.eye(size) - h * J0)[0]
    assert abs(band_row.min() / contraction_floor(h) - 1) < 1e-6

# Updating band and traps with each other's old values loses charge balance
h_lag = 1e-12
lag_free = 1.0 / (1 + h_lag * CAPTURE * cap.sum())
lag_trap = (h_lag * CAPTURE * cap / (1 + h_lag * (emit + CAPTURE))).sum()
lag_total = lag_free + lag_trap
coupled = implicit_step(np.eye(size)[0], h_lag, 1.0, cap, emit)
assert abs(coupled.sum() - 1) < 1e-13 and lag_total > 1.1

# Dilute relaxation rates: interlacing, damping per step, explicit limit
root_w = np.sqrt(weights)
symmetric = J0 * root_w[None, :] / root_w[:, None]
assert np.allclose(symmetric, symmetric.T, rtol=1e-10, atol=1e-3)
lam, vectors = np.linalg.eigh(-(symmetric + symmetric.T) / 2)
levels_up = np.sort(emit)
assert abs(lam[0]) < 1e-6 * lam[1]
assert np.all(lam[1:-1] > levels_up[:-1]) and np.all(lam[1:-1] < levels_up[1:])
assert lam[-1] > levels_up[-1]
tiny = 1.0e6
equilibrium = tiny * weights / Z
mode = root_w * vectors[:, 1]
mode *= 0.1 / np.max(np.abs(mode / equilibrium))
for multiple in (1.0, 3.0):
    start = equilibrium + mode
    after = implicit_step(start, multiple / lam[1], start.sum(), cap, emit)
    kept = np.abs(after - equilibrium).sum() / np.abs(mode).sum()
    assert abs(kept * (1 + multiple) - 1) < 1e-4
explicit_limit = 2 / lam[-1]
for factor, grows in ((0.95, False), (1.05, True)):
    trial = np.zeros(size)
    trial[0] = tiny
    for _ in range(200):
        trial = trial + factor * explicit_limit * rates(trial, cap, emit)
    largest = np.max(np.abs(trial))
    assert (largest > 1e3 * tiny) if grows else (largest < 2 * tiny)

# First-order accuracy in a case with appreciable trap filling
order_total = 1.0e17
start = np.zeros(size)
start[0] = 1.0
reference = solve_ivp(
    lambda t, y: rates(y * order_total, cap, emit) / order_total,
    (0, 1e-6), start, method="Radau", rtol=1e-8, atol=1e-12, first_step=1e-15,
    jac=lambda t, y: jacobian(y * order_total, cap, emit))
assert reference.success
exact_end = reference.y[:, -1]
order_steps = (100, 200, 400)
order_errors = []
for per_decade in order_steps:
    end = march(order_total, cap, emit, -6, per_decade)[1][-1] / order_total
    order_errors.append(np.abs(end - exact_end).sum())
order_ratios = [order_errors[0] / order_errors[1], order_errors[1] / order_errors[2]]
assert all(1.9 < r < 2.1 for r in order_ratios)

# Stationary state of the scheme against Fermi and Boltzmann populations
dilute_rows = []
for total in (1e17, 1e16, 1e15, 1e14, 1e13, 1e11):
    final = march(total, cap, emit, 0, 10)[1][-1]
    assert np.max(np.abs(final / fermi_state(total, depth, cap) - 1)) < 1e-9
    to_boltzmann = final / (total * weights / Z)
    filling = final[-1] / cap[-1]
    assert to_boltzmann.min() >= 1 - filling - 1e-10
    assert to_boltzmann.max() <= 1 / (1 - filling) + 1e-10
    deviation = to_boltzmann - 1
    dilute_rows.append((total, filling, np.max(np.abs(deviation))))
y = np.concatenate(([0.0], np.exp(depth / KT)))
first_order = total / (Z * BAND_DOS) * ((weights * y).sum() / Z - y)
assert np.max(np.abs(deviation - first_order)) < 1e-3 * np.max(np.abs(first_order))

# Worked transient
Q = 1.0e13
PER = 200
times, history = march(Q, cap, emit, -3, PER)
boltz = Q * weights / Z
distance = np.max(np.abs(history / boltz - 1), axis=1)
charge_drift = np.max(np.abs(history.sum(axis=1) / Q - 1))
assert charge_drift < 1e-13 and distance[-1] < 1e-3
settle_time = times[np.where(distance > 0.01)[0][-1] + 1]

# Same transient with a deeper cutoff
depth2, cap2, emit2 = make_levels(0.50)
history2 = march(Q, cap2, emit2, -3, PER)[1]
early = (-8 - FIRST_EXP) * PER
cut_early = history2[early, 0] / history[early, 0]
cut_late = history2[-1, 0] / history[-1, 0]
assert abs(cut_early - 1) < 0.1 and cut_late < 1 / 3

# Rough estimates for neglected effects. The times assume the free fraction 1/Z,
# which depends on the cutoff. hop_ratio compares one hop to a neighbour at the
# typical distance with direct emission; it doesn't bound the total effect of
# hopping, since closer and more numerous neighbours can add much more.
FREE_MOBILITY = 1.0      # cm^2/Vs
DEFECTS = 3.0e15         # cm^-3
THICKNESS = 5.0e-4       # cm
FIELD = 1.0e4            # V/cm
PERMITTIVITY = 11.8
DECAY_LENGTH = 0.5e-7    # cm
omitted = TAIL_TOTAL * np.exp(-CUT / KT0)
omitted_time = Z / (CAPTURE * omitted)
defect_time = Z / (CAPTURE * DEFECTS)
transit = THICKNESS * Z / (FREE_MOBILITY * FIELD)
space_field = const.e * Q * THICKNESS / (PERMITTIVITY * const.epsilon_0 / 100)
target = np.linspace(0, CUT, 4001)
spacing = (4 * np.pi / 3 * TAIL_TOTAL * np.exp(-target / KT0)) ** (-1 / 3)
hop_ratio = np.exp(target / KT - 2 * spacing / DECAY_LENGTH).max()

print(f"T = {TEMP:.0f} K, kT = {KT*1e3:.3f} meV, kT0 = {KT0*1e3:.1f} meV")
print(f"band density N_v = {BAND_DOS:.2e} cm^-3")
print(f"tail density at edge = {EDGE_DOS:.2e} cm^-3 eV^-1")
print(f"total tail density N_t = {TAIL_TOTAL:.2e} cm^-3")
print(f"attempt rate = {ATTEMPT:.1e} 1/s, c = {CAPTURE:.1e} cm^3/s")
print(f"levels = {len(cap)}, bin = {WIDTH*1e3:.0f} meV, cutoff = {CUT:.2f} eV")
print(f"deepest level: {depth[-1]:.3f} eV, capacity {cap[-1]:.3e} cm^-3")
print(f"binned/continuous trap weight = {bin_ratio:.6f}")
for cut in (0.40, 0.50, 0.60):
    d, n_cap, _ = make_levels(cut)
    print(f"Z for cutoff {cut:.2f} eV = {boltzmann_weights(d, n_cap).sum():.1f}")
print(f"emission rates: {emit[-1]:.4e} to {emit[0]:.4e} 1/s")
print(f"slowest relaxation rate = {lam[1]:.4e} 1/s")
print(f"slowest relaxation time = {1e6/lam[1]:.3f} us")
print(f"fastest relaxation rate = {lam[-1]:.4e} 1/s")
print(f"stiffness ratio = {lam[-1]/lam[1]:.3e}")
print(f"explicit Euler step limit = {explicit_limit*1e12:.3f} ps")
print(f"explicit steps to reach 1 ms = {1e-3/explicit_limit:.2e}")
print(f"implicit steps used to reach 1 ms = {len(times)}")
print(f"random steps: worst relative charge error = {worst_charge:.1e}")
print(f"random pairs: largest distance ratio = {worst_ratio:.6f}")
print(f"lagged scheme, one 1 ps step: total/Q = {lag_total:.4f}")
print(f"time-step test: Q = {order_total:.0e} cm^-3, t = 1 us")
for m, err in zip(order_steps, order_errors):
    print(f"  {m} steps/decade: summed error/Q = {err:.3e}")
print(f"  error ratios = {order_ratios[0]:.3f}, {order_ratios[1]:.3f}")
print("stationary: Q (cm^-3), deepest filling, max dev. from Boltzmann")
for row in dilute_rows:
    print(f"  {row[0]:.0e}  {row[1]:.3e}  {row[2]:.3e}")
print(f"transient: Q = {Q:.0e} cm^-3, {PER} steps/decade")
print("t (s), free fraction, max relative dev. from Boltzmann")
for exponent in (-12, -9, -8, -7, -6, -5, -4, -3):
    k = (exponent - FIRST_EXP) * PER
    print(f"  {times[k]:.0e}  {history[k,0]/Q:.4e}  {distance[k]:.3e}")
print(f"Boltzmann free fraction 1/Z = {1/Z:.4e}")
print(f"max dev. stays below 1% after {settle_time*1e6:.2f} us")
print(f"largest relative charge drift in run = {charge_drift:.1e}")
print(f"free density, cutoff 0.50/0.40 eV, at 10 ns = {cut_early:.4f}")
print(f"free density, cutoff 0.50/0.40 eV, at 1 ms = {cut_late:.4f}")
print(f"omitted tail states = {omitted:.2e} cm^-3")
print(f"capture time into omitted tail = {omitted_time*1e6:.2f} us")
print(f"capture time, {DEFECTS:.0e} cm^-3 defects = {defect_time*1e6:.1f} us")
print(f"free mobility = {FREE_MOBILITY:.1f}, drift = {FREE_MOBILITY/Z:.2e} cm2/Vs")
print(f"transit, {THICKNESS*1e4:.0f} um at {FIELD/1e6:.2f} MV/cm = {transit*1e6:.1f} us")
print(f"space-charge field (eps_r {PERMITTIVITY}) = {space_field/1e6:.2e} MV/cm")
print(f"tunnel/emission, decay {DECAY_LENGTH*1e7:.1f} nm = {hop_ratio:.2e}")
print(f"initial band filling Q/N_v = {Q/BAND_DOS:.1e}")
print("tests ok")
```

Printed output:

```
T = 300 K, kT = 25.852 meV, kT0 = 45.0 meV
band density N_v = 1.00e+20 cm^-3
tail density at edge = 4.00e+21 cm^-3 eV^-1
total tail density N_t = 1.80e+20 cm^-3
attempt rate = 1.0e+12 1/s, c = 1.0e-08 cm^3/s
levels = 40, bin = 10 meV, cutoff = 0.40 eV
deepest level: 0.395 eV, capacity 6.178e+15 cm^-3
binned/continuous trap weight = 1.000929
Z for cutoff 0.40 eV = 1757.9
Z for cutoff 0.50 eV = 9122.5
Z for cutoff 0.60 eV = 47314.7
emission rates: 2.3136e+05 to 8.2415e+11 1/s
slowest relaxation rate = 2.5559e+05 1/s
slowest relaxation time = 3.913 us
fastest relaxation rate = 2.2099e+12 1/s
stiffness ratio = 8.646e+06
explicit Euler step limit = 0.905 ps
explicit steps to reach 1 ms = 1.10e+09
implicit steps used to reach 1 ms = 2201
random steps: worst relative charge error = 8.9e-16
random pairs: largest distance ratio = 0.998556
lagged scheme, one 1 ps step: total/Q = 1.7402
time-step test: Q = 1e+17 cm^-3, t = 1 us
  100 steps/decade: summed error/Q = 1.502e-03
  200 steps/decade: summed error/Q = 7.527e-04
  400 steps/decade: summed error/Q = 3.768e-04
  error ratios = 1.996, 1.998
stationary: Q (cm^-3), deepest filling, max dev. from Boltzmann
  1e+17  8.206e-01  8.599e-01
  1e+16  2.111e-01  1.414e-01
  1e+15  2.420e-02  1.560e-02
  1e+14  2.455e-03  1.576e-03
  1e+13  2.458e-04  1.577e-04
  1e+11  2.459e-06  1.578e-06
transient: Q = 1e+13 cm^-3, 200 steps/decade
t (s), free fraction, max relative dev. from Boltzmann
  1e-12  2.5561e-01  4.516e+02
  1e-09  1.0336e-02  2.085e+01
  1e-08  3.9375e-03  7.249e+00
  1e-07  1.5797e-03  2.239e+00
  1e-06  7.5945e-04  6.028e-01
  1e-05  5.7286e-04  4.721e-02
  1e-04  5.6890e-04  1.577e-04
  1e-03  5.6890e-04  1.577e-04
Boltzmann free fraction 1/Z = 5.6885e-04
max dev. stays below 1% after 16.22 us
largest relative charge drift in run = 7.8e-16
free density, cutoff 0.50/0.40 eV, at 10 ns = 0.9782
free density, cutoff 0.50/0.40 eV, at 1 ms = 0.1929
omitted tail states = 2.48e+16 cm^-3
capture time into omitted tail = 7.08 us
capture time, 3e+15 cm^-3 defects = 58.6 us
free mobility = 1.0, drift = 5.69e-04 cm2/Vs
transit, 5 um at 0.01 MV/cm = 87.9 us
space-charge field (eps_r 11.8) = 7.67e-04 MV/cm
tunnel/emission, decay 0.5 nm = 1.33e-02
initial band filling Q/N_v = 1.0e-07
tests ok
```
